**Renormalized single excitations: diagonal and full resummation, model and Mg atom**

For a Kohn-Sham determinant with eigenvalues ε, Fock matrix f, v = f − ε and D_ai = ε_a − ε_i, the energy of second order in f_ov and all orders in v_oo, v_vv is −Σ f_ai²/(f_aa − f_ii) for diagonal insertions and rSE = −Σ f̃_ai²/(f̃_a − f̃_i) in the eigenbases of f_oo and f_vv for all insertions; the series converges only if the weighted eigenvalues w of D^(−1/2) W D^(−1/2), W = v_vv⊗1 − 1⊗v_oo, are below one in modulus. In a five-orbital, two-fermion model the program asserts exact rational agreement of many-body perturbation theory with the amplitude recursion and the geometric terms, and agreement of the [5/6] Padé approximant of the divergent series with rSE. For the model and for Mg at PBE/cc-pVTZ it asserts agreement of rSE and of the fourth-order term E4 with eigenvalue finite differences, agreement with a Sylvester solver, invariance under block rotations, and the bound rSE ≤ E1b ≤ 0 for the one-body energy E1b, the bound also on random strongly coupled matrices. For Mg it further asserts v = −K − v_xc, the orbital gradient and the A+B Hessian against finite differences of the Hartree-Fock energy, and the asymptotic term ratio against the spectrum w. For Mg in the contracted cc-pVTZ basis the output gives SE −5.288, diagonal −3.904 and rSE −3.833 mHa, against a Hartree-Fock relaxation of −4.193 mHa and a Newton estimate of −4.190 mHa. These energies are far from the basis-set limit: uncontracting the same primitives about doubles them, to −10.07, −8.38 and −8.27 mHa against a relaxation of −9.30 mHa. The free-atom series converges (largest allowed w = 0.7363), while a field of 0.005 a.u. gives weight to a mode with w = 1.5458, so the terms grow without bound and rSE stays at −3.840 mHa.

## Verification by program

```python
# Renormalized single excitations (rSE), Hartree atomic units, real orbitals.
# eps: Kohn-Sham (KS) eigenvalues; f: Fock matrix of the KS determinant; v = f - eps;
# i,j occupied (o), a,b virtual (v); D_ai = eps_a - eps_i.
# For H = eps + lam (v_oo + v_vv) + mu v_ov the mu^2 lam^n energy is sum f_ai T^n_ai with
#   T^0 = -f_vo/D, T^(n+1) = -(v_vv T^n - T^n v_oo)/D.
# Claims: SE = -sum f_ai^2/D; diagonal sum = -sum f_ai^2/(f_aa-f_ii); full sum (or its
# continuation in lam) rSE = -sum ft_ai^2/(ft_a-ft_i) in eigenbases of f_oo and f_vv;
# convergence is set by eigenvalues w of D^-1/2 W D^-1/2, W = v_vv x 1 - 1 x v_oo;
# one-body energy E1b(mu) = mu^2 rSE + mu^4 E4 + ..., rSE <= E1b <= 0 given a Fock gap.
# Closed-shell atoms use spatial orbitals, so energies carry a factor 2.
import itertools
from fractions import Fraction as Fr
import numpy as np
import sympy as sp
from scipy.linalg import expm, solve_sylvester
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)

def rse(f, no):
    eo, uo = np.linalg.eigh(f[:no, :no])
    ev, uv = np.linalg.eigh(f[no:, no:])
    ft = uv.T @ f[no:, :no] @ uo
    gap = ev[:, None] - eo[None, :]
    return -ft**2 / gap, uv @ (-ft / gap) @ uo.T, eo, ev

def diag_pairs(f, no):
    d = np.diag(f)
    return -f[no:, :no]**2 / (d[no:, None] - d[None, :no])

def series(eps, v, no, nmax, lam=1, mask=1):
    den = eps[no:, None] - eps[None, :no]
    t = -v[no:, :no] / den * mask
    out = []
    for _ in range(nmax + 1):
        out.append((v[no:, :no] * t).sum())
        t = -lam * (v[no:, no:].dot(t) - t.dot(v[:no, :no])) / den * mask
    return out

def w_spectrum(eps, v, no, mask=None):
    nv = len(eps) - no
    w = np.kron(v[no:, no:], np.eye(no)) - np.kron(np.eye(nv), v[:no, :no].T)
    s = (eps[no:, None] - eps[None, :no]).ravel()**-0.5
    m = w * np.outer(s, s)
    if mask is not None:
        keep = mask.ravel()
        m = m[np.ix_(keep, keep)]
    return np.linalg.eigvalsh(m)

def one_body(f, no, mu=1.0):
    g = f.copy()
    g[no:, :no] *= mu
    g[:no, no:] *= mu
    return np.linalg.eigvalsh(g)[:no].sum() - np.trace(f[:no, :no])

def check_one_body(f, no, mu):
    pairs, t, eo, ev = rse(f, no)
    assert ev[0] > eo[-1]
    e2 = pairs.sum()
    tt = t.T @ t
    e4 = np.trace(tt @ t.T @ f[no:, no:] @ t) - np.trace(tt @ f[:no, :no] @ tt)
    c1, c2 = one_body(f, no, mu) / mu**2, one_body(f, no, mu / 2) / (mu / 2)**2
    fd2 = (4 * c2 - c1) / 3
    assert abs(fd2 - e2) < 1e-8
    assert abs((c1 - c2) / (0.75 * mu**2) - e4) < 0.02 * e4 + 1e-10 and e4 > 0
    ts = solve_sylvester(f[no:, no:], -f[:no, :no], -f[no:, :no])
    assert abs((ts * f[no:, :no]).sum() - e2) < 1e-11
    assert e2 <= one_body(f, no) <= 0
    u = np.zeros_like(f)
    u[:no, :no] = np.linalg.qr(rng.normal(size=(no, no)))[0]
    u[no:, no:] = np.linalg.qr(rng.normal(size=(len(f) - no,) * 2))[0]
    g = u.T @ f @ u
    assert abs(rse(g, no)[0].sum() - e2) < 1e-10
    rotated_diag = diag_pairs(g, no).sum()
    assert abs(rotated_diag - diag_pairs(f, no).sum()) > 1e-3 * abs(e2)
    return e2, e4, fd2, rotated_diag

# ---- model: 2 fermions in 5 orbitals, exact many-body perturbation theory ----
no, n = 2, 5
eps_x = np.array([Fr(k, 10) for k in (-10, -5, -2, 5, 10)], dtype=object)
vi = [[-20, 5, 5, 4, -3], [5, -15, 6, -5, 2], [5, 6, 25, 5, 2],
      [4, -5, 5, 10, 4], [-3, 2, 2, 4, 10]]
v_x = np.array([[Fr(k, 100) for k in r] for r in vi], dtype=object)
dets = [sum(1 << p for p in c) for c in itertools.combinations(range(n), no)]
where = {d: k for k, d in enumerate(dets)}

def excitation(p, q):
    m = np.zeros((len(dets), len(dets)), dtype=object)
    for d in dets:
        if d >> q & 1:
            d1 = d ^ (1 << q)
            if not d1 >> p & 1:
                par = bin(d1 & ((1 << q) - 1)).count('1') + bin(d1 & ((1 << p) - 1)).count('1')
                m[where[d1 | (1 << p)], where[d]] = (-1)**par
    return m
exc = [[excitation(p, q) for q in range(n)] for p in range(n)]

def many_body(v, same_block):
    return sum(exc[p][q] * v[p, q] for p in range(n) for q in range(n)
               if ((p < no) == (q < no)) == same_block)

def rspt(v, nmax):
    v1, v2 = many_body(v, True), many_body(v, False)
    e0 = [sum(eps_x[p] for p in range(n) if d >> p & 1) for d in dets]
    res = np.array([Fr(0)] + [1 / (e0[0] - e) for e in e0[1:]], dtype=object)
    psi = {(0, 0): np.array([Fr(1)] + [Fr(0)] * (len(dets) - 1), dtype=object)}
    en = {}
    for m in range(3):
        for k in range(nmax + 1):
            if (m, k) == (0, 0):
                continue
            rhs = psi[0, 0] * 0
            if m:
                rhs = rhs + v2.dot(psi[m - 1, k])
            if k:
                rhs = rhs + v1.dot(psi[m, k - 1])
            en[m, k] = rhs[0]
            for (a, b), e in en.items():
                if a <= m and b <= k and (a, b) != (m, k):
                    rhs = rhs - e * psi[m - a, k - b]
            psi[m, k] = res * rhs
    return en

block_op = many_body(v_x, True)
tr_oo = v_x[0, 0] + v_x[1, 1]
for i, j in itertools.product(range(no), repeat=2):
    for a, b in itertools.product(range(no, n), repeat=2):
        lhs = exc[a][i][:, 0].dot(block_op.dot(exc[b][j][:, 0]))
        assert lhs == (i == j) * (a == b) * tr_oo + (i == j) * v_x[a, b] - (a == b) * v_x[j, i]
en = rspt(v_x, 11)
coef = [en[2, k] for k in range(12)]
assert en[0, 1] == tr_oo and all(en[1, k] == 0 for k in range(12))
assert coef == series(eps_x, v_x, no, 11)
vd = v_x.copy()
for p, q in itertools.permutations(range(n), 2):
    if (p < no) == (q < no):
        vd[p, q] = Fr(0)
en_d = rspt(vd, 6)
for k in range(7):
    assert en_d[2, k] == -sum(v_x[a, i]**2 * (v_x[i, i] - v_x[a, a])**k / (eps_x[a] - eps_x[i])**(k + 1)
                              for i in range(no) for a in range(no, n))
c = [sp.Rational(x.numerator, x.denominator) for x in coef]
qs = sp.Matrix(6, 6, lambda r, s: c[6 + r - s - 1]).LUsolve(sp.Matrix([-x for x in c[6:]]))
q = [sp.Integer(1)] + list(qs)
pade = float(sum(q[j] * c[k - j] for k in range(6) for j in range(k + 1)) / sum(q))
eps, v = eps_x.astype(float), v_x.astype(float)
f = np.diag(eps) + v
e2, e4, fd2, rot = check_one_body(f, no, 0.1)
assert abs(pade - e2) < 1e-12
w = w_spectrum(eps, v, no)
terms = series(eps, v, no, 80)
assert w[-1] > 1 and w[0] > -1 and abs(terms[80]) > 1e3 * abs(e2)
assert abs(terms[80] / terms[79] + w[-1]) < 1e-6
fh = f.copy()
fh[:no, :no] -= v[:no, :no] / 2
fh[no:, no:] -= v[no:, no:] / 2
half = sum(series(eps, v, no, 300, lam=0.5))
assert abs(half - rse(fh, no)[0].sum()) < 1e-13
for _ in range(300):
    r = rng.normal(size=(7, 7))
    r = r + r.T
    shift = np.linalg.eigvalsh(r[:3, :3])[-1] - np.linalg.eigvalsh(r[3:, 3:])[0] + rng.uniform(0.05, 5)
    r[3:, 3:] += shift * np.eye(4)
    assert rse(r, 3)[0].sum() <= one_body(r, 3) + 1e-12 and one_body(r, 3) <= 1e-12
fmt = lambda xs, d=6: ' '.join(f'{x:.{d}f}' for x in xs)
print('MODEL eps (Ha):', fmt(eps, 2))
for p in range(n):
    print(f'v row {p + 1} (Ha):', fmt(v[p], 2))
print('x for pair 2->3:', fmt([(v[2, 2] - v[1, 1]) / (eps[2] - eps[1])], 4), ' w:', fmt(w, 4))
print('terms n=0..5 (Ha):', fmt(terms[:6]))
print(f'terms n=20,40 (Ha): {terms[20]:.4e} {terms[40]:.4e}')
print('eig f_oo (Ha):', fmt(rse(f, no)[2]), ' eig f_vv (Ha):', fmt(rse(f, no)[3]))
print(f'SE {terms[0]:.8f}  diag {diag_pairs(f, no).sum():.8f}  rSE {e2:.8f} Ha')
print(f'Pade[5/6] at lam=1 {pade:.8f} Ha; series at lam=0.5 {half:.8f} Ha')
print(f'E4 {e4:.8f}  E1b {one_body(f, no):.8f}  rotated diag {rot:.8f} Ha')

# ---- Mg atom, PBE/cc-pVTZ ----
mol = gto.M(atom='Mg 0 0 0', basis='cc-pvtz', verbose=0)
eri = mol.intor('int2e')
no = mol.nelectron // 2

def ks_reference(field):
    h = scf.hf.get_hcore(mol) + field * mol.intor('int1e_r')[2]
    ks = dft.RKS(mol)
    ks.xc, ks.conv_tol, ks.conv_tol_grad, ks.chkfile = 'pbe,pbe', 1e-11, 1e-7, None
    ks.get_hcore = lambda *args: h
    ks.kernel()
    assert ks.converged
    cmo, dm = ks.mo_coeff, ks.make_rdm1()
    kmat = np.einsum('prqs,rs->pq', eri, dm)
    fock = cmo.T @ (h + np.einsum('pqrs,rs->pq', eri, dm) - kmat / 2) @ cmo
    fock = (fock + fock.T) / 2
    vxc = ks._numint.nr_rks(mol, ks.grids, ks.xc, dm)[2]
    dv = fock - np.diag(ks.mo_energy)
    assert abs(dv - cmo.T @ (-kmat / 2 - vxc) @ cmo).max() < 1e-5
    return ks, fock, dv

ks, f, v = ks_reference(0.0)
cmo, eps = ks.mo_coeff, ks.mo_energy
loc = mol.ao_loc_nr()
l_ao = np.concatenate([[mol.bas_angular(b)] * (loc[b + 1] - loc[b]) for b in range(mol.nbas)])
pop = cmo * (mol.intor('int1e_ovlp') @ cmo)
l_mo = np.argmax([pop[l_ao == l].sum(0) for l in range(4)], axis=0)
mask = l_mo[no:, None] == l_mo[None, :no]
assert abs(f[no:, :no][~mask]).max() < 1e-7
den = eps[no:, None] - eps[None, :no]
x = (np.diag(v)[no:, None] - np.diag(v)[None, :no]) / den
se_p, dg_p = -f[no:, :no]**2 / den, diag_pairs(f, no)
rs_p, amp, eo, ev = rse(f, no)
e2, e4, fd2, rot = check_one_body(f, no, 0.4)
w_all, w_ok = w_spectrum(eps, v, no), w_spectrum(eps, v, no, mask)
w_dom = w_ok[np.argmax(abs(w_ok))]
assert w_all[0] > -1
lam = min(1.0, 0.9 / abs(w_dom))
fl = f.copy()
fl[:no, :no] -= (1 - lam) * v[:no, :no]
fl[no:, no:] -= (1 - lam) * v[no:, no:]
assert abs(sum(series(eps, v, no, 400, lam, mask)) - rse(fl, no)[0].sum()) < 1e-9
scaled = series(eps, v, no, 600, 1 / abs(w_dom), mask)
ratio = scaled[600] / scaled[599] * abs(w_dom)
assert abs(ratio + w_dom) < 1e-4
partial = 2 * np.cumsum(series(eps, v, no, 40, 1, mask))

hf = scf.RHF(mol)
hf.conv_tol, hf.chkfile = 1e-11, None
hf.kernel()
assert hf.converged
f_hf = hf.mo_coeff.T @ hf.get_fock() @ hf.mo_coeff
assert abs(rse(f_hf, no)[0].sum()) < 1e-9

def rotated_energy(t):
    k = np.zeros_like(f)
    k[no:, :no], k[:no, no:] = t, -t.T
    occ = (cmo @ expm(k))[:, :no]
    return hf.energy_tot(dm=2 * occ @ occ.T)
g = eri
for _ in range(4):
    g = np.tensordot(g, cmo, axes=(0, 0))
o, u = slice(0, no), slice(no, None)
nv = len(eps) - no
hess = (np.einsum('ab,ij->aibj', f[u, u], np.eye(no)) - np.einsum('ab,ij->aibj', np.eye(nv), f[o, o])
        + 4 * g[u, o, u, o] - g[u, o, u, o].transpose(0, 3, 2, 1)
        - g[u, u, o, o].transpose(0, 2, 1, 3)).reshape(nv * no, nv * no)
e_exx = rotated_energy(0 * amp)
for t in (amp, rng.normal(size=amp.shape)):
    t = t / np.linalg.norm(t)
    d1, d2 = [], []
    for h in (1e-2, 5e-3):
        ep, em = rotated_energy(h * t), rotated_energy(-h * t)
        d1.append((ep - em) / (2 * h))
        d2.append((ep + em - 2 * e_exx) / h**2)
    assert abs((4 * d1[1] - d1[0]) / 3 - 4 * (f[u, o] * t).sum()) < 1e-6
    curv = 4 * t.ravel() @ hess @ t.ravel()
    assert abs((4 * d2[1] - d2[0]) / 3 - curv) < 1e-5 * abs(curv)
grad = f[u, o].ravel()
newton = -2 * grad @ np.linalg.solve(hess, grad)
relax = hf.e_tot - e_exx
assert abs(newton - relax) < 0.1 * abs(relax)   # remainder is third order in the rotation
step = rotated_energy(amp) - e_exx
assert relax <= step

print(f'MG PBE/cc-pVTZ: {len(eps)} orbitals, {no} occupied')
print(f'E_PBE {ks.e_tot:.6f}  <Phi|H|Phi> {e_exx:.6f}  E_HF {hf.e_tot:.6f} Ha')
shells = {'1s': [0], '2s': [1], '2p': [2, 3, 4], '3s': [5]}
for s, idx in shells.items():
    print(f'{s}: eps {eps[idx[0]]:.5f} f_ii {f[idx[0], idx[0]]:.5f} eig f_oo {eo[idx[0]]:.5f} Ha')
for s, idx in shells.items():
    print(f'{s}: SE {2e3 * se_p[:, idx].sum():.4f} diag {2e3 * dg_p[:, idx].sum():.4f}'
          f' rSE {2e3 * rs_p[:, idx].sum():.4f} mHa')
i = no - 1
a = no + int(np.argmax(l_mo[no:] == 0))
print(f'3s->s*: eps_a {eps[a]:.5f} f_aa {f[a, a]:.5f} |f_ai| {abs(f[a, i]):.6f} Ha')
print(f'3s->s*: D {den[a - no, i]:.5f} Ha, f gap {f[a, a] - f[i, i]:.5f} Ha, x {x[a - no, i]:.4f}')
print(f'3s->s*: SE {2e3 * se_p[a - no, i]:.5f} diag {2e3 * dg_p[a - no, i]:.5f} mHa')
print(f'3s->3p (forbidden): eps_a {eps[no]:.5f} f_aa {f[no, no]:.5f} Ha, x {x[0, i]:.4f}')
print(f'lowest eig f_vv {ev[0]:.5f} Ha; |f(2s,3s)| {abs(f[1, 5]):.5f} Ha')
print(f'max |x| allowed {abs(x[mask]).max():.4f}; w allowed {w_ok[0]:.4f} to {w_ok[-1]:.4f}')
print(f'w max all pairs {w_all[-1]:.4f}; term ratio n=600 {ratio:.4f}; tested lam {lam:.3f}')
print('partial sums n=0,1,2,3 (mHa):', fmt(1e3 * partial[:4], 4))
print('partial sums n=5,10,20,40 (mHa):', fmt(1e3 * partial[[5, 10, 20, 40]], 4))
for name, val in (('SE', 2 * se_p.sum()), ('diag rSE', 2 * dg_p.sum()), ('rSE', 2 * e2)):
    print(f'{name}: {1e3 * val:.5f} mHa = {val * EV:.5f} eV')
print(f'rSE by eigenvalue differences {2e3 * fd2:.5f} mHa; |T| {np.linalg.norm(amp):.5f}')
print(f'E4 {2e3 * e4:.6f} mHa; E1b {2e3 * one_body(f, no):.5f} mHa')
print(f'diag formula after random rotation {2e3 * rot:.5f} mHa')
print(f'Newton {1e3 * newton:.5f} mHa; HF relaxation {1e3 * relax:.5f} mHa = {relax * EV:.5f} eV')
print(f'true energy change on rotating by T {1e3 * step:.5f} mHa; rSE/relaxation {2 * e2 / relax:.4f}')

# ---- Mg in a uniform field: the 3s->3p channel carries weight ----
field = 0.005
ks, f, v = ks_reference(field)
eps = ks.mo_energy
e2, e4, fd2, rot = check_one_body(f, no, 0.4)
w = w_spectrum(eps, v, no)
terms = 2 * np.array(series(eps, v, no, 80))
assert w[-1] > 1 and w[0] > -1 and abs(terms[80]) > 10 * abs(terms[40])
print(f'MG in field {field} a.u.: w max {w[-1]:.4f}')
print(f'|f(3s,3p shell)| {np.linalg.norm(f[no:no + 3, no - 1]):.6f} Ha')
print(f'terms n=20,40,80 (Ha): {terms[20]:.3e} {terms[40]:.3e} {terms[80]:.3e}')
print(f'term ratio n=80 {terms[80] / terms[79]:.4f}')
print(f'SE {1e3 * terms[0]:.5f} diag {2e3 * diag_pairs(f, no).sum():.5f} rSE {2e3 * e2:.5f} mHa')
print(f'rSE by eigenvalue differences {2e3 * fd2:.5f} mHa; E1b {2e3 * one_body(f, no):.5f} mHa')
print('OK')
```

Running it gives:

```
MODEL eps (Ha): -1.00 -0.50 -0.20 0.50 1.00
v row 1 (Ha): -0.20 0.05 0.05 0.04 -0.03
v row 2 (Ha): 0.05 -0.15 0.06 -0.05 0.02
v row 3 (Ha): 0.05 0.06 0.25 0.05 0.02
v row 4 (Ha): 0.04 -0.05 0.05 0.10 0.04
v row 5 (Ha): -0.03 0.02 0.02 0.04 0.10
x for pair 2->3: 1.3333  w: 0.1168 0.1791 0.1805 0.2751 0.5560 1.3550
terms n=0..5 (Ha): -0.019408 0.016762 -0.019183 0.024433 -0.032335 0.043409
terms n=20,40 (Ha): -4.1105e+00 -1.7891e+03
eig f_oo (Ha): -1.204508 -0.645492  eig f_vv (Ha): 0.045238 0.601038 1.103724
SE -0.01940833  diag -0.01065162  rSE -0.01123855 Ha
Pade[5/6] at lam=1 -0.01123855 Ha; series at lam=0.5 -0.01397963 Ha
E4 0.00010109  E1b -0.01113967  rotated diag -0.00835647 Ha
MG PBE/cc-pVTZ: 34 orbitals, 6 occupied
E_PBE -199.948743  <Phi|H|Phi> -199.609154  E_HF -199.613347 Ha
1s: eps -46.24484 f_ii -49.07468 eig f_oo -49.07470 Ha
2s: eps -2.93068 f_ii -3.77214 eig f_oo -3.77248 Ha
2p: eps -1.72287 f_ii -2.28886 eig f_oo -2.28886 Ha
3s: eps -0.17269 f_ii -0.25041 eig f_oo -0.25005 Ha
1s: SE -0.1360 diag -0.1277 rSE -0.1278 mHa
2s: SE -1.5221 diag -1.1779 rSE -1.1585 mHa
2p: SE -2.6334 diag -1.9392 rSE -1.8869 mHa
3s: SE -0.9962 diag -0.6596 rSE -0.6594 mHa
3s->s*: eps_a 0.05642 f_aa 0.14135 |f_ai| 0.008007 Ha
3s->s*: D 0.22911 Ha, f gap 0.39176 Ha, x 0.7099
3s->s*: SE -0.55962 diag -0.32728 mHa
3s->3p (forbidden): eps_a -0.04873 f_aa 0.05462 Ha, x 1.4605
lowest eig f_vv 0.03952 Ha; |f(2s,3s)| 0.03517 Ha
max |x| allowed 0.7099; w allowed 0.0625 to 0.7363
w max all pairs 1.5458; term ratio n=600 -0.7363; tested lam 1.000
partial sums n=0,1,2,3 (mHa): -5.2877 -3.2067 -4.1377 -3.6643
partial sums n=5,10,20,40 (mHa): -3.7648 -3.8454 -3.8332 -3.8326
SE: -5.28774 mHa = -0.14389 eV
diag rSE: -3.90435 mHa = -0.10624 eV
rSE: -3.83259 mHa = -0.10429 eV
rSE by eigenvalue differences -3.83259 mHa; |T| 0.03131
E4 0.001255 mHa; E1b -3.83134 mHa
diag formula after random rotation -1.74468 mHa
Newton -4.19001 mHa; HF relaxation -4.19294 mHa = -0.11410 eV
true energy change on rotating by T -4.06484 mHa; rSE/relaxation 0.9141
MG in field 0.005 a.u.: w max 1.5458
|f(3s,3p shell)| 0.001157 Ha
terms n=20,40,80 (Ha): -1.192e-01 -7.233e+02 -2.662e+10
term ratio n=80 -1.5458
SE -5.30350 diag -3.90948 rSE -3.83969 mHa
rSE by eigenvalue differences -3.83969 mHa; E1b -3.83843 mHa
OK
```
